How silica terminations can dope a monolayer n-type or p-type

**1. Definitions and conventions**

All energies are electron energies measured from the vacuum level outside the separate, neutral surfaces. The monolayer has conduction edge E_c, valence edge E_v and gap E_g = E_c − E_v. A defect on the silica surface has total energy E(q) in charge state q, with the atoms allowed to rearrange for each q.

Let μ be the energy of an electron in the reservoir with which the defect exchanges charge. A donor is neutral or positive. The positive state, with its electron in the reservoir, costs E(+) + μ, and the neutral state costs E(0). They balance at

ε_D = E(0) − E(+).

For μ < ε_D the donor is ionized. An acceptor is neutral or negative; E(−) balances E(0) + μ at

ε_A = E(−) − E(0),

and for μ > ε_A it is ionized. These charge-transition levels are differences of total energies. A one-electron orbital energy does not contain the rearrangement of the atoms and cannot replace them.

The offsets are the energies gained by the first transferred charge:

δ_n = ε_D − E_c for an electron moved from a donor to the channel,
δ_p = E_v − ε_A for an electron moved from the channel to an acceptor, leaving a hole.

A positive offset favours transfer. The two surfaces are prepared separately. If donors and acceptors shared one surface, electrons would first pass from donors to acceptors whenever ε_D > ε_A, and the excess species would set the sign.

**2. The window condition**

Add the offsets:

δ_n + δ_p = (ε_D − E_c) + (E_v − ε_A)
= (ε_D − ε_A) − (E_c − E_v)
= W − E_g, with W = ε_D − ε_A.

If both offsets are positive, so is their sum. At low temperature and within this model, opposite doping of one channel therefore needs W > E_g. This is necessary but not sufficient: the edges must also lie inside the window, E_c < ε_D and E_v > ε_A.

An interface dipole that raises both channel edges by u changes δ_n to δ_n − u and δ_p to δ_p + u. If the dipole is the same on both surfaces, it favours one sign at the expense of the other and leaves the sum unchanged. Different terminations can carry different dipoles; the sum then changes by the acceptor-side u minus the donor-side u, and the window condition changes with it.

The condition was tested with the full occupation equations of section 5 at 10 K, for a gap of 1.9 eV and 25 positions of the edges. With W = 1.7 eV, the less ionized of the two surfaces stayed below 0.1 % ionization at every position. With W = 2.3 eV, there was a position where both exceeded 90 %.

**3. First contribution: the chemistry of the termination**

A saturated silanol, Si–O–H, has a closed electron shell. Remove its hydrogen atom and a nonbridging oxygen with one unpaired electron remains. One more electron closes the shell, so this termination is a candidate acceptor. Add a hydrogen atom instead, and giving up one electron leaves a closed-shell protonated silanol. This termination is a candidate donor.

Small clusters give these statements a scale. The silica network is replaced by an H3Si group, and energies are computed by unrestricted second-order perturbation theory (UMP2) with small mixed basis sets at idealized, unrelaxed geometries. The donor's neutral state is taken as silanol plus a free hydrogen atom. At the geometry of the ion, the neutral extra-hydrogen cluster lies about 0.9 eV higher, so the cluster gives no evidence of a bound neutral site; how a real surface holds the atom is not modelled. The acceptor affinity is vertical, with the atoms held fixed.

- The saturated silanol has an ionization energy of 12.05 eV and an affinity of −2.42 eV. The negative value means that this basis gives no bound anion. Its size is set by the basis: with diffuse functions on silicon and the hydroxyl hydrogen it becomes about −0.8 eV.
- The extra-hydrogen silanol has an ionization energy of 5.73 eV.
- The nonbridging oxygen has an affinity of 2.91 eV.

A hydrogen-bonded neighbour stabilizes either ion. With one water molecule standing in for a neighbouring silanol, the donor ionization energy falls by 1.09 eV to 4.64 eV, and the acceptor affinity rises by 0.74 eV to 3.65 eV. The first change raises ε_D and the second lowers ε_A, so both widen the window.

The donor is metastable. Two neutral hydrogen atoms can leave as H2, whose bond energy is roughly 4.5 eV, or about 2.2 eV per atom. Relative to silanol plus half an H2 molecule, an ionized donor with its electron at E_c costs about 2.2 eV − δ_n. The extra hydrogen must therefore be kinetically retained; a positive δ_n does not make it the equilibrium termination.

**4. Second contribution: polarization of the oxide**

Treat the ion as a charged sphere of radius R centred on the plane between oxide and vacuum. A radial field of equal strength on both sides satisfies the boundary condition, because it is tangential to the plane. Gauss's law over the two half-spheres gives

2πr²ε0(ε_ox + 1)E = e.

With κ = (ε_ox + 1)/2,

E = e/(4πε0κr²).

The field energy outside the sphere is the sum over both halves:

U = ∫_R^∞ ½ε0(ε_ox + 1)E² 2πr² dr
= ∫_R^∞ 2πε0κE²r² dr
= [e²/(8πε0κ)] ∫_R^∞ dr/r²
= e²/(8πε0κR).

In vacuum κ = 1. The energy lowering due to the oxide is therefore

P = [e²/(8πε0R)](1 − 1/κ).

It is the same for either sign of charge. Lowering E(+) raises ε_D by P; lowering E(−) lowers ε_A by P. With e²/(4πε0) = 1.44 eV nm, R = 0.30 nm and ε_ox = 3.9, so κ = 2.45,

P = (1.44/0.60)(1 − 1/2.45) = 1.42 eV.

The cluster estimates become

ε_D ≈ −4.64 + 1.42 = −3.22 eV,
ε_A ≈ −3.65 − 1.42 = −5.07 eV.

Their window is 1.85 eV. These are not reference values: they depend on R and on the small basis sets, omit the silica network, the polarization of the nearby channel and zero-point motion, and use unrelaxed clusters. They are uncertain by at least a few tenths of an eV; the second decimals only let the arithmetic be followed. The basis alone moves them by this much. With aug-cc-pVDZ on silicon, oxygen and hydroxyl hydrogen and cc-pVDZ on the other hydrogens, the acceptor affinity becomes 3.11 eV without and 3.92 eV with the water molecule, and the donor ionization energy becomes 5.69 and 4.77 eV. The levels then lie near −3.35 and −5.34 eV, and the window is about 2.0 eV.

**5. Third contribution: the reaction of the transferred charge**

Let N be the defect density and n the transferred density, both per area. Treat ions and carriers as uniform sheets a distance d apart, with permittivity ε_g between them. The field is en/(ε0ε_g), and an electron's energy differs between the sheets by

Δ = e²nd/(ε0ε_g).

Positive donors pull their own levels down relative to the channel. Negative acceptors push theirs up. Both reduce the offset from δ to δ − Δ.

Band filling also costs energy. A parabolic two-dimensional band with mass m and total spin-valley degeneracy g has the constant density of states D = gm/(2πħ²). At zero temperature, filling to energy η gives n = Dη, and the kinetic energy per area is

∫_0^η D E dE = Dη²/2 = n²/(2D).

The electrostatic energy per area is half the charge density times the voltage, e²n²d/(2ε0ε_g). For either sign of doping, the total change is

U(n) = −δn + n²/(2D) + e²n²d/(2ε0ε_g).

Setting the derivative to zero gives

δ = n[1/D + e²d/(ε0ε_g)].

Since 0 ≤ n ≤ N,

n = min{N, δ/[1/D + e²d/(ε0ε_g)]} for δ > 0, and n = 0 for δ ≤ 0.

There are thus two regimes. With few defects, N sets the doping. With many, the offset sets it, and further defects stay neutral.

At finite temperature the carrier density is

n = ∫_0^∞ D dE/[1 + e^((E−η)/kT)].

The integrand is −DkT times the E-derivative of ln[1 + e^((η−E)/kT)]. That logarithm vanishes at infinity, so

n = DkT ln(1 + e^(η/kT)).

A neutral donor has two spin states and an ionized donor has one. Their statistical weights are 2e^((μ−ε_D+Δ)/kT) and 1. With μ = E_c + η, the exponent is (η + Δ − δ_n)/kT, and the ionized density is

n = N/[1 + 2e^((η+Δ−δ)/kT)].

For an acceptor, the neutral weight is 2 and the ionized weight is e^((μ−ε_A−Δ)/kT). Measuring η downward into the valence band, μ = E_v − η, gives the same equation with δ = δ_p. Equating the two expressions for n determines η.

Two cases show how temperature softens the threshold. Half ionization requires 2e^((η+Δ−δ)/kT) = 1. Taking the logarithm and inserting n = N/2,

δ_half = kT ln[e^(N/(2DkT)) − 1] + e²Nd/(2ε0ε_g) + kT ln 2.

For a strongly negative offset, n is far below N and the band is dilute. Then

n ≈ DkT e^(η/kT) and n ≈ (N/2)e^((δ−η)/kT),

where the small Δ is dropped. Multiplying them removes η:

n² ≈ (NDkT/2)e^(δ/kT),
n ≈ √(NDkT/2) e^(δ/2kT).

**6. Three channels and the same two surfaces**

The channels have illustrative band edges, named after the MoS2, MoSe2 and WSe2 monolayers that suggested them. Their gaps are a few tenths of an eV narrower than typical transport gaps of free monolayers; a wider gap leaves less room in the window. The defect levels are chosen as ε_D = −3.7 eV and ε_A = −6.0 eV, so W = 2.3 eV. Held fixed for all channels are N = 2.0 × 10¹² cm⁻², T = 300 K, d = 0.5 nm, ε_g = 2.5, and masses of 0.5 and 0.6 free-electron masses for electrons and holes. The degeneracies are 4 for electrons and 2 for holes, giving D = 4.18 × 10¹⁴ and 2.51 × 10¹⁴ eV⁻¹ cm⁻².

MoS2-like: E_c = −4.2 eV, E_v = −6.2 eV.
δ_n = −3.7 + 4.2 = +0.5 eV; 100 % of donors ionize.
δ_p = −6.2 + 6.0 = −0.2 eV; 2.5 % of acceptors ionize.

MoSe2-like: E_c = −3.9 eV, E_v = −5.8 eV.
δ_n = +0.2 eV; n = 1.99 × 10¹² cm⁻².
δ_p = +0.2 eV; p = 1.99 × 10¹² cm⁻².

WSe2-like: E_c = −3.5 eV, E_v = −5.3 eV.
δ_n = −0.2 eV; 3.2 % of donors ionize.
δ_p = +0.7 eV; 100 % of acceptors ionize.

The middle channel takes opposite signs from the two surfaces. Its gap of 1.9 eV fits within the window with 0.4 eV to spare, shared equally between the offsets. The other gaps, 2.0 and 1.8 eV, also fit by width, but their edges are displaced.

For the middle channel the full sheet drop is 0.072 eV, less than the offset of 0.2 eV. The zero-temperature electron limit is found from 1/D = 0.239 eV nm² and e²d/(ε0ε_g) = 3.62 eV nm²:

0.2/(0.239 + 3.62) = 0.0518 nm⁻² = 5.2 × 10¹² cm⁻².

This exceeds N, so the number of defects limits the doping. The half-ionization offsets are −0.006 eV for electrons and +0.008 eV for holes. They lie this close to zero because opposing terms nearly cancel at this density and temperature: kT ln[e^(N/(2DkT)) − 1] is −0.060 eV for electrons and −0.046 eV for holes, while the sheet drop at half ionization and kT ln 2 together add +0.054 eV. At other densities or temperatures the threshold can lie farther from zero.

The weak-transfer law also accounts for the donor fraction on the WSe2-like channel. With kT = 0.0259 eV, DkT = 1.08 × 10¹³ cm⁻², and

n ≈ √(2.0 × 10¹² × 1.08 × 10¹³/2) e^(−0.2/0.0517)
≈ 6.9 × 10¹⁰ cm⁻².

The full equations give 6.4 × 10¹⁰ cm⁻².

The cluster-estimated levels lead elsewhere. With −3.22 and −5.07 eV, donors are essentially fully ionized on all three channels. Acceptors are ionized to 1.4 % on the WSe2-like channel and to less than 0.001 % on the others. The 1.4 % is not robust: an acceptor level deeper by 0.2 eV, within the uncertainty of the estimate, would bring that channel close to the threshold, and the larger-basis level of −5.34 eV lies just past it. The donor result on the same channel is not robust either: the estimated level lies only 0.28 eV above the conduction edge, and an ion radius of 0.40 nm instead of 0.30 nm would place it below. The chosen acceptor is 0.93 eV deeper than its estimate, or about 0.66 eV deeper than the larger-basis value. A more strongly stabilizing silica environment might supply the difference, but that is a conjecture here. The p-doping of the MoSe2-like channel is a consequence of the chosen level, not a prediction for every nonbridging oxygen.

**7. What a back gate sees**

Consider a gate below an oxide of thickness t, with the channel grounded and empty and every donor ionized. For no field to reach the channel, all field lines from the donor charge eN must end on the gate. The oxide field is then eN/(ε0ε_ox), and the gate lies below the channel in potential:

V_shift = −eNt/(ε0ε_ox).

Ionized acceptors give the opposite sign. With e/ε0 = 18.1 V nm, N = 0.02 nm⁻² and t = 90 nm,

|V_shift| = 18.1 × 0.02 × 90/3.9 = 8.35 V.

The gate voltage at which charge first enters the channel moves by about −8.4 V on the donor surface and +8.4 V on the acceptor surface, relative to the same device without charged defects. If the first carriers bind to the ions, conduction begins only after further filling, and its threshold shifts by less. This shift measures fixed charge; it does not show that the carriers are mobile at zero gate voltage.

**8. Weighing the neglected effects**

*Temperature and disorder.* At 400 K, with the offsets of the MoSe2-like channel unchanged, 99.3 % of donors and 98.8 % of acceptors remain ionized. A Gaussian level spread of 0.3 eV at 300 K matters more: the fractions fall to 72 % and 71 %, because part of each distribution crosses the band edge. The doping falls from 2.0 to about 1.4 × 10¹² cm⁻², and its sign survives.

*Substrate screening.* This estimate starts from the edges of a free layer, although the gaps chosen above are narrower than free-layer transport gaps. The nearby oxide weakens the interaction between charges in the layer at every distance. With channel screening length r₀ and optical interface mean κ∞, the interaction is e²/[2ε0q(κ∞ + r₀q)] at wave number q. An added electron or hole polarizes the oxide, and its energy in the potential it has itself induced is half the charge times that potential. Half the reduction of the interaction at zero separation, relative to a free layer with κ∞ = 1, therefore moves each edge inward by

[e²/(8πε0)] ∫_0^∞ dq [1/(1 + r₀q) − 1/(κ∞ + r₀q)]
= [e²/(8πε0r₀)] ln κ∞.

For r₀ = 5 nm and an optical oxide permittivity of 2.1, κ∞ = 1.55 and the shift is 0.063 eV if the oxide touches the layer; a gap between them makes it smaller. The shift increases both offsets. It must not be added if the input edges already include the substrate.

*Discrete ions.* The sheet model lets an ion act on itself through its smeared charge. For a square lattice of ions in a rigid uniform background, removing this self-action changes the offset by

3.90 e²√N/(4πε0ε_g) = 3.90 × 1.44 × 0.141/2.5 ≈ 0.32 eV

in favour of transfer. This is larger than the opposing sheet drop of 0.072 eV. The number assumes full ionization and carriers that do not respond to individual ions. It also omits the in-plane polarization of the channel, which reduces it to roughly 0.23 eV for a screening length of 5 nm, still above the sheet drop.

*Carrier binding.* Responding carriers gather near the ions. An isolated ion at distance d, with the screening length above and κ = 2.45, binds an electron by 0.23 eV and a hole by 0.24 eV. Their root-mean-square radii are 1.3 and 1.2 nm, while the mean ion spacing is 7.1 nm. The binding is about nine times kT. For isolated ions, counting only the lowest bound state, the free density n_f follows from n_f²/(N − n_f) = (DkT/g)e^(−E_b/kT), where E_b is the binding energy. At 300 K and N = 2.0 × 10¹² cm⁻², with the binding energy held fixed, this leaves about 1 % of the electrons free. The free electrons also screen the ions and weaken the binding, and when this static screening is included self-consistently the binding falls to about 0.10–0.14 eV and the free fraction rises to roughly 7–16 %. Much of the transferred charge may still be bound rather than conducting.

Discreteness and binding describe the same attraction in two limits, so their energies must not be added. Either one is comparable with the −0.2 eV offsets in section 6. The small ionized fractions there belong to the free-carrier sheet model. With the isolated-ion binding energies above, most of those defects would transfer their charge into bound states, so the contrast between the channels would be weaker than those fractions suggest. Positive offsets are strengthened.

If a gate brings the electron density to 1.0 × 10¹³ cm⁻², static long-wavelength screening reduces the electron binding to about 0.003 eV, below kT. This approximation screens short distances too strongly, so the value shows the trend rather than a precise binding energy.

*Field and time.* The laterally averaged field between the sheets is 1.45 MV/cm, below the rough 10 MV/cm breakdown scale of silica; the local field close to a single ion is much stronger. Tunnelling through 0.5 nm with a barrier of 3.7 eV and an attempt rate of 10¹³ s⁻¹ takes about 2 ns. Atomic rearrangement can lengthen this time. Defects deeper in the oxide respond much more slowly, because the time grows exponentially with distance.

**9. Relation to real interfaces**

The band edges are rough to a few tenths of an eV, as large as the smaller offsets, so assigning a sign to a material requires edges and defect levels obtained for the same interface. Real silica is amorphous and breaks the assumption of one sharp level; the 0.3 eV spread shows a loss of nearly 30 % of the doping. Defects in the channel, adsorbates and contacts can also set the carrier sign, so a measured n-type or p-type channel does not by itself identify the termination.

The explanation is conditional. Extra hydrogen and missing hydrogen leave surface sites that favour opposite charges, and oxide polarization separates their levels further. In the free-carrier model, they dope one monolayer oppositely when its two band edges fall between those levels; in a real device much of the transferred charge may stay bound to the ions. The cluster estimates support the donor side for the MoS2-like and MoSe2-like channels and leave it marginal for the WSe2-like channel, while the acceptor side is marginal for the WSe2-like channel, where the basis decides the outcome, and requires a deeper level than they provide for the other two. The numerical output below lists the values of the main calculation.

Table of computed values

```
CLUSTERS: UMP2, idealized geometries, gas phase
Saturated silanol: ionization 12.05 eV, affinity -2.42 eV
Extra-H silanol ionization (neutral: silanol + H): 5.73 eV
Same with one water neighbour: 4.64 eV
Nonbridging-oxygen vertical affinity: 2.91 eV
Same with one water neighbour: 3.65 eV
Oxide permittivity 3.9, interface mean 2.45, ion radius 0.3 nm
Polarization energy: 1.42 eV
Estimated donor level: -3.22 eV
Estimated acceptor level: -5.07 eV
MoS2-like, estimated levels: donors 1e+02 %, acceptors 4e-08 % ionized
MoSe2-like, estimated levels: donors 1e+02 %, acceptors 9.1e-05 % ionized
WSe2-like, estimated levels: donors 1e+02 %, acceptors 1.4 % ionized
EXAMPLE: chosen levels and rough channel parameters
Donor level -3.7 eV, acceptor level -6.0 eV
Level window: 2.30 eV
Defect density: 2.00e+12 cm^-2; temperature 300 K
Sheet spacing 0.5 nm, gap permittivity 2.5
Electron mass 0.5 m0, hole mass 0.6 m0
Electron DOS 4.177e+14, hole DOS 2.506e+14 eV^-1 cm^-2
Thermal energy: 0.0259 eV
MoS2-like: Ec -4.2 eV, Ev -6.2 eV, gap 2.0 eV
  offsets: donor +0.50, acceptor -0.20 eV
  donor surface: n = 2.000e+12 cm^-2 (100.0 %)
  acceptor surface: p = 5.059e+10 cm^-2 (2.5 %)
MoSe2-like: Ec -3.9 eV, Ev -5.8 eV, gap 1.9 eV
  offsets: donor +0.20, acceptor +0.20 eV
  donor surface: n = 1.994e+12 cm^-2 (99.7 %)
  acceptor surface: p = 1.990e+12 cm^-2 (99.5 %)
WSe2-like: Ec -3.5 eV, Ev -5.3 eV, gap 1.8 eV
  offsets: donor -0.20, acceptor +0.70 eV
  donor surface: n = 6.448e+10 cm^-2 (3.2 %)
  acceptor surface: p = 2.000e+12 cm^-2 (100.0 %)
Sheet potential drop at full transfer: 0.072 eV
Half-ionization offset: n -0.006, p +0.008 eV
T=0 electron limit at offset 0.20 eV: 5.18e+12 cm^-2
Gate shift, 90 nm oxide: donor -8.35 V, acceptor +8.35 V
NEGLECTED EFFECTS, MoSe2-like channel
Level spread 0.3 eV: ionized donors 72.3 %, acceptors 70.9 %
At 400 K: ionized donors 99.3 %, acceptors 98.8 %
Square-lattice constant: -3.9003
Ion discreteness, rigid carriers, favours transfer: 0.318 eV
Channel screening length 5.0 nm, optical oxide permittivity 2.1
Inward shift of each band edge by oxide: 0.063 eV
Electron bound to ion: 0.234 eV, rms radius 1.29 nm
Hole bound to ion: 0.242 eV, rms radius 1.19 nm
Mean ion spacing: 7.07 nm
Electron binding at gated density 1.0e+13 cm^-2: 0.0029 eV
Field between sheets: 1.45 MV/cm
Tunnelling time at attempt rate 1e+13 s^-1: 1.9e-09 s
```
